**Cubic lattices from four-beam interference**

One axial beam and three symmetric side beams at internal angle \(\theta\) give a cubic translation lattice at \(\cos\theta=7/9\) (fcc), \(1/3\) (sc) and \(-1/3\) (bcc), provided that the polarizations link all four beams. Here \(L\) and \(p\) are the shortest translations along and across the axial beam, and \(n\) is the resist index. The program asserts that a search over integer fourfold rotations with entries \(-1,0,1\) finds these three angles, and that 57 other sampled angles from 20 to 160 degrees have only trigonal lattice symmetry. It also asserts the lattice type from Fourier components of the vector-field intensity for three polarization choices per lattice. Further assertions cover the loss of axial periodicity for an unlinked polarization choice, a fully cubic sc pattern and the angle correction for axial shrinkage. For 355 nm light and \(n=1.65\), the output gives cube edges of 559 nm for fcc and 186 nm for sc and bcc. It also sizes absorption, far-face reflection, acid diffusion, finite coherence between the axial and side beams, angle error and shrinkage for rough illustrative parameters. The 5% axial shrinkage suits bulk cured epoxy; developed porous lattices can shrink far more, which moves the corrected angles by many degrees.

## Numerical check

```python
"""
Result under test: one plane wave along z and three at polar angle theta
(azimuths 0, 120, 240 degrees), all inside a medium of index n, give an
intensity whose translation lattice is cubic only for
  cos(theta) = 7/9 (fcc), 1/3 (sc), -1/3 (bcc),
with cube edge a = 3 sqrt(3) w/2, sqrt(3) w/2, sqrt(3) w/2, w = wavelength/n.
Symbols: G_i = k_0 - k_i are reciprocal vectors; L and p are the shortest
translations along and across z; s is the fractional shrinkage along z.
The polarizations must link all four beams by nonzero scalar products.
Lengths are in nm unless a name says otherwise.
"""
import itertools
import math
import numpy as np
from scipy.constants import c as light_speed
from scipy.optimize import brentq

rng = np.random.default_rng(7)
azimuths = np.radians([0.0, 120.0, 240.0])

# Rough illustrative values for near-ultraviolet exposure of an epoxy resist;
# the shrinkage suits bulk cured epoxy, and porous lattices can shrink far more
wavelength = 355.0
index = 1.65
film_um = 10.0
absorption_per_um = 0.005
diffusion_nm = 20.0
shrinkage = 0.05
linewidth_hz = 30e9
far_index = 1.50
offset_mm = 1.0
angle_error_deg = 0.5

w = wavelength / index
k = 2 * np.pi / w


def directions(theta):
    side = [[math.sin(theta) * math.cos(f), math.sin(theta) * math.sin(f),
             math.cos(theta)] for f in azimuths]
    return np.array([[0.0, 0.0, 1.0]] + side)


def reciprocal_basis(theta):
    u = directions(theta)
    return k * (u[0] - u[1:])


def direct_basis(theta):
    return 2 * np.pi * np.linalg.inv(reciprocal_basis(theta)).T


def intensity(r, theta, fields):
    phases = np.exp(1j * k * (r @ directions(theta).T))
    return np.sum(np.abs(phases @ fields) ** 2, axis=-1)


def integer_vectors(bound):
    values = range(-bound, bound + 1)
    return np.array(list(itertools.product(values, repeat=3)))


def symmetry_count(basis):
    """Number of isometries of a lattice with three equal basis lengths."""
    gram = basis @ basis.T
    size = gram[0, 0]
    dual_lengths = np.linalg.norm(np.linalg.inv(basis), axis=0)
    bound = int(math.floor(max(dual_lengths) * math.sqrt(size) + 1e-8))
    vectors = integer_vectors(bound) @ basis
    equal = np.abs(np.sum(vectors ** 2, axis=1) / size - 1) < 1e-9
    images = vectors[equal]
    products = images @ images.T / size
    target = gram / size
    count = 0
    for i, j in itertools.product(range(len(images)), repeat=2):
        if abs(products[i, j] - target[0, 1]) < 1e-9:
            good = ((np.abs(products[i] - target[0, 2]) < 1e-9)
                    & (np.abs(products[j] - target[1, 2]) < 1e-9))
            count += int(np.sum(good))
    return count


def cube_axes(name):
    turn = np.pi if name == "sc" else 0.0
    return np.array([[math.sqrt(2 / 3) * math.cos(f + turn),
                      math.sqrt(2 / 3) * math.sin(f + turn),
                      1 / math.sqrt(3)] for f in azimuths])


def s_polarized(axial):
    side = [[-math.sin(f), math.cos(f), 0] for f in azimuths]
    return np.array([axial] + side, dtype=complex)


def random_polarization(theta):
    u = directions(theta)
    e = rng.normal(size=(4, 3)) + 1j * rng.normal(size=(4, 3))
    e -= np.sum(e * u, axis=1)[:, None] * u
    return e / np.linalg.norm(e, axis=1)[:, None]


def cube_grid(edge, axes, points):
    steps = np.arange(points) / points
    mesh = np.stack(np.meshgrid(steps, steps, steps, indexing="ij"), axis=-1)
    return edge * (mesh @ axes)


def harmonics(theta, fields, edge, axes):
    points = 8
    values = intensity(cube_grid(edge, axes, points), theta, fields)
    spectrum = np.fft.fftn(values) / points ** 3
    labels = np.rint(np.fft.fftfreq(points) * points).astype(int)
    present = np.argwhere(np.abs(spectrum) > 1e-9)
    return spectrum, labels[present]


def points_per_cube(hkl):
    result = 0
    for triple in itertools.combinations(hkl, 3):
        determinant = int(round(np.linalg.det(np.array(triple))))
        result = math.gcd(result, abs(determinant))
    return result


cases = {
    "fcc": (math.acos(7 / 9), 3 * math.sqrt(3) * w / 2, 4, math.sqrt(2)),
    "sc": (math.acos(1 / 3), math.sqrt(3) * w / 2, 1, 1 / math.sqrt(2)),
    "bcc": (math.acos(-1 / 3), math.sqrt(3) * w / 2, 2, 1 / math.sqrt(2)),
}

# Search integer fourfold rotations for compatible reciprocal-vector angles
matrices = np.array(list(itertools.product((-1, 0, 1), repeat=9)))
matrices = matrices.reshape(-1, 3, 3)
determinants = np.rint(np.linalg.det(matrices)).astype(int)
traces = np.trace(matrices, axis1=1, axis2=2)
matrices = matrices[(determinants == 1) & (traces == 1)]
transposed = np.transpose(matrices, (0, 2, 1))
ones = np.ones((3, 3), dtype=int)
constant = transposed @ matrices - np.eye(3)
slope = transposed @ ones @ matrices - ones - constant
compatible = set()
for base, change in zip(constant, slope):
    norm = np.sum(change ** 2)
    if norm == 0:
        assert np.any(base != 0)
        continue
    cosine = -np.sum(base * change) / norm
    fits = np.max(np.abs(base + cosine * change)) < 1e-9
    if fits and -0.5 + 1e-9 < cosine < 1 - 1e-9:
        compatible.add(round(float(cosine), 9))


def reciprocal_cosine(theta):
    g = reciprocal_basis(theta)
    return g[0] @ g[1] / (g[0] @ g[0])


found = [brentq(lambda t: reciprocal_cosine(t) - value, 0.02, 3.12)
         for value in sorted(compatible)]
assert len(found) == 3
assert np.allclose(found, [v[0] for v in cases.values()], atol=1e-7)

# Away from the special angles the lattice has only trigonal symmetry
scan_degrees = np.arange(20.0, 160.1, 2.5)
for degree in scan_degrees:
    assert symmetry_count(reciprocal_basis(math.radians(degree))) == 12

# Geometry and shortest translations, by enumeration at general angles
for degree in (33.0, 62.0, 97.0, 128.0):
    t = math.radians(degree)
    g = reciprocal_basis(t)
    assert np.allclose(np.linalg.norm(g, axis=1), 2 * k * math.sin(t / 2))
    assert np.isclose(reciprocal_cosine(t), (3 * math.sin(t / 2)**2 - 1) / 2)
    vectors = integer_vectors(3) @ direct_basis(t)
    lengths = np.linalg.norm(vectors, axis=1)
    nonzero = lengths > 1e-7
    across = nonzero & (np.abs(vectors[:, 2]) < 1e-7)
    along = nonzero & (np.linalg.norm(vectors[:, :2], axis=1) < 1e-7)
    p_found, L_found = min(lengths[across]), min(lengths[along])
    assert np.isclose(p_found, 2 * w / (math.sqrt(3) * math.sin(t)))
    assert np.isclose(L_found, w / (1 - math.cos(t)))
    assert np.isclose(L_found / p_found, math.sqrt(3) / 2 / math.tan(t / 2))

# If the axial beam is orthogonal to every side field, z-periodicity is lost
theta_test = cases["fcc"][0]
x_axis = np.array([1.0, 0.0, 0.0])
side_fields = np.cross(directions(theta_test)[1:], x_axis)
side_fields /= np.linalg.norm(side_fields, axis=1)[:, None]
uncoupled = np.vstack([x_axis, side_fields]).astype(complex)
sample = rng.uniform(-900, 900, size=(60, 3))
z_shift = np.array([0.0, 0.0, 137.0])
assert np.allclose(intensity(sample, theta_test, uncoupled),
                   intensity(sample + z_shift, theta_test, uncoupled))
linked = s_polarized([1 / math.sqrt(2), 1j / math.sqrt(2), 0])
assert not np.allclose(intensity(sample, theta_test, linked),
                       intensity(sample + z_shift, theta_test, linked))

# A polarization choice that makes the simple cubic pattern fully cubic
theta_sc, edge_sc = cases["sc"][:2]
twist = math.acos(-1 / (math.sqrt(2) * math.tan(theta_sc)))
triad = np.array([[math.sqrt(2 / 3) * math.cos(f + twist),
                   math.sqrt(2 / 3) * math.sin(f + twist),
                   1 / math.sqrt(3)] for f in azimuths])
assert np.allclose(triad @ triad.T, np.eye(3))
assert np.allclose(np.sum(triad * directions(theta_sc)[1:], axis=1), 0)
axial_field = math.sqrt(3) * np.array([1, 1j, 0]) / math.sqrt(2)
cubic_fields = np.vstack([axial_field, triad])
g_sc = reciprocal_basis(theta_sc)
origin = np.linalg.solve(g_sc, -np.angle(triad @ axial_field))
axes_sc = cube_axes("sc")
quarter_turn = axes_sc.T @ np.array([[1, 0, 0], [0, 0, -1],
                                    [0, 1, 0]]) @ axes_sc
pattern = intensity(origin + sample, theta_sc, cubic_fields)
turned = intensity(origin + sample @ quarter_turn.T, theta_sc, cubic_fields)
assert np.allclose(pattern, turned)
assert np.allclose(pattern, 6 + 2 * np.sum(np.cos(sample @ g_sc.T), axis=1))
cubic_values = intensity(origin + cube_grid(edge_sc, axes_sc, 24),
                         theta_sc, cubic_fields)


def blur_factor(wave_number):
    return math.exp(-(wave_number * diffusion_nm) ** 2 / 2)


def visibility(delay):
    return math.exp(-(math.pi * linewidth_hz * delay) ** 2
                    / (4 * math.log(2)))


def far_reflection(theta):
    """s-polarized reflection from continuity of field and its z-slope."""
    q1 = index * abs(math.cos(theta))
    q2 = np.sqrt(complex(far_index ** 2 - (index * math.sin(theta)) ** 2))
    matrix = np.array([[1, -1], [q1, q2]], dtype=complex)
    reflected = np.linalg.solve(matrix, np.array([-1, q1]))[0]
    assert np.isclose(reflected, (q1 - q2) / (q1 + q2))
    return abs(reflected)


print(f"Vacuum wavelength: {wavelength:.0f} nm")
print(f"Resist index: {index:.2f}; far-side index: {far_index:.2f}")
print(f"Wavelength in resist: {w:.2f} nm")
print(f"Film: {film_um:.0f} um; absorption: {absorption_per_um:.3f} /um")
print(f"Acid diffusion length (rms per axis): {diffusion_nm:.0f} nm")
print(f"Axial shrinkage: {100 * shrinkage:.0f} %")
print(f"Laser linewidth (FWHM): {linewidth_hz / 1e9:.0f} GHz")
print(f"Largest internal angle from air, flat face: "
      f"{math.degrees(math.asin(1 / index)):.2f} deg")
axial_T = math.exp(-absorption_per_um * film_um)
print(f"Axial beam: film transmission {axial_T:.3f}, "
      f"far-face |r| {far_reflection(0.0):.3f}")

squeeze = np.diag([1, 1, 1 - shrinkage])
for name, (theta, edge, expected_points, edge_over_p) in cases.items():
    axes = cube_axes(name)
    assert symmetry_count(reciprocal_basis(theta)) == 48
    polarizations = [linked, s_polarized([1, 0, 0]),
                     random_polarization(theta)]
    for fields in polarizations:
        reference = intensity(sample, theta, fields)
        for axis in axes:
            shifted = intensity(sample + edge * axis, theta, fields)
            assert np.allclose(reference, shifted, atol=1e-9)
        spectrum, hkl = harmonics(theta, fields, edge, axes)
        lattice_points = points_per_cube(hkl)
        assert lattice_points == expected_points
        if name == "fcc":
            assert abs(spectrum[1, 1, 1]) < 1e-9
            trio = [spectrum[-1, 1, 1], spectrum[1, -1, 1],
                    spectrum[1, 1, -1]]
            assert max(np.abs(trio)) > 1e-3
    if name == "bcc":
        spectrum, hkl = harmonics(theta, linked, edge, axes)
        shell = {v for v in itertools.product((-1, 0, 1), repeat=3)
                 if sum(x * x for x in v) == 2}
        assert {tuple(v) for v in hkl.tolist()} == shell | {(0, 0, 0)}

    L = w / (1 - math.cos(theta))
    p = 2 * w / (math.sqrt(3) * math.sin(theta))
    assert np.isclose(edge, edge_over_p * p)
    values = intensity(cube_grid(edge, axes, 48), theta, linked)
    contrast = (values.max() - values.min()) / (values.max() + values.min())

    new_theta = 2 * math.atan((1 - shrinkage) * math.tan(theta / 2))
    assert symmetry_count(direct_basis(theta) @ squeeze) == 12
    assert symmetry_count(direct_basis(new_theta) @ squeeze) == 48
    new_p = 2 * w / (math.sqrt(3) * math.sin(new_theta))
    new_edge = edge_over_p * new_p
    cell_volume = abs(np.linalg.det(direct_basis(new_theta) @ squeeze))
    assert np.isclose(new_edge ** 3, expected_points * cell_volume)

    g = reciprocal_basis(theta)
    g_axial = np.linalg.norm(g[0])
    g_side = np.linalg.norm(g[0] - g[1])
    x = np.linspace(-10 * diffusion_nm, 10 * diffusion_nm, 4001)
    weight = np.exp(-x ** 2 / (2 * diffusion_nm ** 2))
    averaged = np.sum(weight * np.cos(g_axial * x)) / np.sum(weight)
    assert np.isclose(averaged, blur_factor(g_axial), atol=1e-9)

    delay = index * math.sin(theta) * offset_mm * 1e-3 / light_speed
    sigma = linewidth_hz / (2 * math.sqrt(2 * math.log(2)))
    nu = np.linspace(-10 * sigma, 10 * sigma, 4001)
    weight = np.exp(-nu ** 2 / (2 * sigma ** 2))
    averaged = np.sum(weight * np.cos(2 * np.pi * nu * delay)) / weight.sum()
    assert np.isclose(averaged, visibility(delay), atol=1e-9)

    error = math.radians(angle_error_deg)
    ratio_change = math.tan(theta / 2) / math.tan((theta + error) / 2) - 1
    assert np.isclose(ratio_change, -error / math.sin(theta), rtol=0.03)
    side_T = math.exp(-absorption_per_um * film_um / abs(math.cos(theta)))

    print(f"{name}: internal angle {math.degrees(theta):.3f} deg")
    print(f"{name}: cube edge {edge:.2f} nm; points per cube "
          f"{lattice_points}")
    print(f"{name}: L {L:.2f} nm; p {p:.2f} nm; L/p {L / p:.4f}")
    print(f"{name}: contrast, circular axial + s sides {contrast:.3f}")
    print(f"{name}: minimum outside index {index * math.sin(theta):.3f}")
    print(f"{name}: side-beam film transmission {side_T:.3f}")
    print(f"{name}: side-beam |r| into far-side index "
          f"{far_reflection(theta):.3f}")
    print(f"{name}: diffusion factors, axial-side {blur_factor(g_axial):.3f}"
          f", side-side {blur_factor(g_side):.3f}")
    print(f"{name}: axial-side coherence factor {offset_mm:.0f} mm off centre "
          f"{visibility(delay):.3f}")
    print(f"{name}: L/p change for +{angle_error_deg:.1f} deg "
          f"{100 * ratio_change:.2f} %")
    print(f"{name}: shrinkage-corrected angle {math.degrees(new_theta):.3f}"
          f" deg; outside index {index * math.sin(new_theta):.3f}")
    print(f"{name}: corrected final cube edge {new_edge:.2f} nm")

squeezed_axes = cube_axes("fcc") @ squeeze
edge_cosine = (squeezed_axes[0] @ squeezed_axes[1]
               / np.sum(squeezed_axes[0] ** 2))
print(f"Cube-edge angle after uncorrected shrinkage: "
      f"{math.degrees(math.acos(edge_cosine)):.2f} deg")
print(f"Fully cubic sc pattern: polarization twist "
      f"{math.degrees(twist):.2f} deg")
print(f"Fully cubic sc pattern: intensity min {abs(cubic_values.min()):.3f}, "
      f"max {cubic_values.max():.3f} (one side beam = 1)")
assert abs(cubic_values.min()) < 1e-9
assert np.isclose(cubic_values.max(), 12)
print(f"Trigonal-only angles checked: {len(scan_degrees)}, from "
      f"{scan_degrees[0]:.1f} to {scan_degrees[-1]:.1f} deg")
print("ALL CHECKS PASSED")
```

Printed output:

```
Vacuum wavelength: 355 nm
Resist index: 1.65; far-side index: 1.50
Wavelength in resist: 215.15 nm
Film: 10 um; absorption: 0.005 /um
Acid diffusion length (rms per axis): 20 nm
Axial shrinkage: 5 %
Laser linewidth (FWHM): 30 GHz
Largest internal angle from air, flat face: 37.31 deg
Axial beam: film transmission 0.951, far-face |r| 0.048
fcc: internal angle 38.942 deg
fcc: cube edge 558.98 nm; points per cube 4
fcc: L 968.18 nm; p 395.26 nm; L/p 2.4495
fcc: contrast, circular axial + s sides 0.930
fcc: minimum outside index 1.037
fcc: side-beam film transmission 0.938
fcc: side-beam |r| into far-side index 0.084
fcc: diffusion factors, axial-side 0.927, side-side 0.817
fcc: axial-side coherence factor 1 mm off centre 0.962
fcc: L/p change for +0.5 deg -1.37 %
fcc: shrinkage-corrected angle 37.132 deg; outside index 0.996
fcc: corrected final cube edge 582.03 nm
sc: internal angle 70.529 deg
sc: cube edge 186.33 nm; points per cube 1
sc: L 322.73 nm; p 263.51 nm; L/p 1.2247
sc: contrast, circular axial + s sides 0.930
sc: minimum outside index 1.556
sc: side-beam film transmission 0.861
sc: side-beam |r| into far-side index 1.000
sc: diffusion factors, axial-side 0.797, side-side 0.635
sc: axial-side coherence factor 1 mm off centre 0.917
sc: L/p change for +0.5 deg -0.92 %
sc: shrinkage-corrected angle 67.783 deg; outside index 1.527
sc: corrected final cube edge 189.76 nm
bcc: internal angle 109.471 deg
bcc: cube edge 186.33 nm; points per cube 2
bcc: L 161.36 nm; p 263.51 nm; L/p 0.6124
bcc: contrast, circular axial + s sides 0.930
bcc: minimum outside index 1.556
bcc: side-beam film transmission 0.861
bcc: side-beam |r| into far-side index 1.000
bcc: diffusion factors, axial-side 0.635, side-side 0.635
bcc: axial-side coherence factor 1 mm off centre 0.917
bcc: L/p change for +0.5 deg -0.92 %
bcc: shrinkage-corrected angle 106.678 deg; outside index 1.581
bcc: corrected final cube edge 183.38 nm
Cube-edge angle after uncorrected shrinkage: 91.93 deg
Fully cubic sc pattern: polarization twist 104.48 deg
Fully cubic sc pattern: intensity min 0.000, max 12.000 (one side beam = 1)
Trigonal-only angles checked: 57, from 20.0 to 160.0 deg
ALL CHECKS PASSED
```
